**Dipole flop: lowest states, stability limits and neglected effects**

Two unit vectors with antiparallel coupling $J$, easy-axis anisotropy $K$ and axial field work $pE$ jump from antiparallel to canted at $pE=\sqrt{K(2J-K)}$ when $K<J$. The program asserts this against an unrestricted three-dimensional energy search with bisection in field, for three ratios $K/J$ below 1, and asserts the direct flip to parallel at $pE=J$ for $K/J=1.5$. It also asserts the stability limits against finite-difference Hessians, the barrier against a numerical maximum, and the number of energy minima on either side of the critical field tilt. The soft-length formula is compared with direct minimisation, and the mean-field calculation is required to recover the flop field as the temperature goes to zero. For $J=20$ meV and $K=2$ meV the output gives a flop at 0.499 MV/cm, with the dipoles 76.7° from the field. Taken one at a time, a temperature of 300 K shifts this field by −31 %, soft dipole lengths by +14 % for an assumed susceptibility of 50, and elastic clamping by +24 % if only one strain component is counted and its cost is held constant. The soft-length shift rises steeply with the susceptibility, to about +35 % at 100 and +76 % at 150, so it can be the largest of the three. With the full strain energy of an isotropic solid (Poisson ratio 0.3) at the actual canting angle, the clamping shift is about +30 %. The program does not compute these further values.

## Program and output

```python
"""Flop of two fixed-length dipoles in an axial field.
Energy per pair: u = J n1.n2 - (K/2)(n1z^2 + n2z^2) - F.(n1 + n2)
J: antiparallel coupling, K: easy-axis anisotropy, F = p*E: field work.
Result under test: for K < J the lowest state jumps from antiparallel
to canted at F = sqrt(K(2J-K)), with n_z = sqrt(K/(2J-K)) after the jump.
Also tested: stability limits, barrier, critical tilt of the field,
and the shifts caused by soft dipole length and by temperature."""
import math
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq, fsolve
from scipy.special import ive

rng = np.random.default_rng(4)


def unit(x, y, z):
    r = math.sqrt(x * x + y * y + z * z)
    return x / r, y / r, z / r


def pair_energy(n1, n2, J, K, F):
    dot = n1[0] * n2[0] + n1[1] * n2[1] + n1[2] * n2[2]
    work = sum(F[i] * (n1[i] + n2[i]) for i in range(3))
    return J * dot - 0.5 * K * (n1[2]**2 + n2[2]**2) - work


def lowest_state(J, K, F):
    """Unrestricted 3D search from structured and random starts."""
    starts = [[.1, 0, 1, 0, .1, -1], [1, 0, .2, -1, .1, .2],
              [.1, 0, 1, 0, .1, 1]]
    starts += [list(rng.normal(size=6)) for _ in range(6)]

    def cost(v):
        v = v.tolist()
        return pair_energy(unit(*v[:3]), unit(*v[3:]), J, K, F)
    best = min((minimize(cost, s, method="BFGS") for s in starts),
               key=lambda r: r.fun)
    v = best.x.tolist()
    return best.fun, unit(*v[:3]), unit(*v[3:])


def flop_formula(J, K):
    return math.sqrt(K * (2 * J - K))


# --- flop field by bisection on the unrestricted lowest state (J = 1)
search_results = []
for ratio in (0.1, 0.5, 0.9, 1.5):
    low, high, mz_after = 0.01, 2.0, None
    for _ in range(14):
        mid = 0.5 * (low + high)
        _, n1, n2 = lowest_state(1.0, ratio, (0, 0, mid))
        mz = 0.5 * (n1[2] + n2[2])
        if mz > 0.05:
            high, mz_after = mid, mz
        else:
            low = mid
    found = 0.5 * (low + high)
    if ratio < 1:
        expected = flop_formula(1, ratio)
        expected_mz = math.sqrt(ratio / (2 - ratio))
    else:
        expected, expected_mz = 1.0, 1.0
    assert abs(found - expected) < 1e-3
    assert abs(mz_after - expected_mz) < 3e-3
    search_results.append((ratio, found, expected, mz_after))


# --- stability limits from finite-difference Hessians
def hessian(theta1, theta2, J, K, F, h=1e-3):
    def energy(q):
        ns = []
        for i, t in enumerate((theta1, theta2)):
            s, c = math.sin(t), math.cos(t)
            ns.append(unit(s + q[i] * c, q[i + 2], c - q[i] * s))
        return pair_energy(ns[0], ns[1], J, K, (0, 0, F))
    H = np.zeros((4, 4))
    I = np.eye(4) * h
    for i in range(4):
        for j in range(4):
            H[i, j] = (energy(I[i] + I[j]) - energy(I[i] - I[j])
                       - energy(I[j] - I[i]) + energy(-I[i] - I[j])) / (4 * h * h)
    return H


def canted_angle(J, K, F):
    def cost(t):
        s, c = math.sin(t), math.cos(t)
        return pair_energy((s, 0, c), (-s, 0, c), J, K, (0, 0, F))
    return minimize_scalar(cost, bounds=(0.01, math.pi / 2), method="bounded",
                           options={"xatol": 1e-10}).x


def soft_antiparallel(F, J, K):
    return np.linalg.eigvalsh(hessian(0, math.pi, J, K, F))[0]


def soft_canted(F, J, K):
    t = canted_angle(J, K, F)
    return np.linalg.eigvalsh(hessian(t, -t, J, K, F)[:2, :2])[0]


def upper_limit(J, K):
    return math.sqrt(K * (2 * J + K))


def lower_limit(J, K):
    return (2 * J - K) * math.sqrt(K / (2 * J + K))


for K_test in (0.1, 0.3):
    Ff = flop_formula(1, K_test)
    up = brentq(soft_antiparallel, 0.5 * Ff, 1.8 * Ff, args=(1.0, K_test))
    down = brentq(soft_canted, 0.6 * Ff, Ff, args=(1.0, K_test))
    assert abs(up / upper_limit(1, K_test) - 1) < 1e-4
    assert abs(down / lower_limit(1, K_test) - 1) < 1e-4
    t = canted_angle(1.0, K_test, Ff)
    assert np.linalg.eigvalsh(hessian(t, -t, 1.0, K_test, Ff)[2:, 2:])[0] > -1e-5


# --- one-angle energy: a is the angle of n1+n2 to the axis
def reduced_numeric(a, J, K, F):
    def cost(d):
        n1 = (math.sin(a + d), 0, math.cos(a + d))
        n2 = (math.sin(a - d), 0, math.cos(a - d))
        return pair_energy(n1, n2, J, K, (0, 0, F))
    return minimize_scalar(cost, bounds=(0, math.pi), method="bounded",
                           options={"xatol": 1e-10}).fun


def reduced_formula(a, J, K, F, tilt=0.0):
    return (-J - K * np.sin(a)**2
            - F**2 * np.cos(a - tilt)**2 / (2 * J - K * np.cos(2 * a)))


C_grid = np.linspace(-1, 1, 21)
a_grid = 0.5 * np.arccos(C_grid)
g_num = np.array([reduced_numeric(a, 1.0, 0.3, flop_formula(1, 0.3))
                  for a in a_grid])
assert np.max(abs(g_num - reduced_formula(a_grid, 1, .3, flop_formula(1, .3)))) < 1e-9
assert np.all(np.diff(g_num, 2) < -1e-6)       # concave in cos(2a)

# --- example parameters (round, rough regime of lead zirconate)
J, K = 20.0, 2.0                               # meV
volume = 0.07                                  # nm^3 per dipole
P_aligned = 40.0                               # uC/cm^2
p_SI = P_aligned * 1e-2 * volume * 1e-27       # C m
p_enm = p_SI / const.e * 1e9                   # e nm


def to_field(work_meV):
    """field work in meV -> MV/cm"""
    return work_meV * 1e-3 / p_enm * 10


F_flop = flop_formula(J, K)
F_up, F_down, F_sat = upper_limit(J, K), lower_limit(J, K), 2 * J - K
cos_flop = math.sqrt(K / (2 * J - K))
# saturation: lowest state is canted just below it, parallel just above
below = lowest_state(J, K, (0, 0, 0.98 * F_sat))
above = lowest_state(J, K, (0, 0, 1.02 * F_sat))
assert abs(below[1][2] - 0.98) < 1e-3 and above[1][2] > 1 - 1e-6

# --- barrier for coherent rotation at the flop field
barrier = 2 * J - math.sqrt(4 * J * J - K * K)
top = minimize_scalar(lambda a: -reduced_numeric(a, J, K, F_flop),
                      bounds=(0.2, 1.4), method="bounded")
barrier_numeric = -top.fun - (-J - K)
assert abs(barrier_numeric / barrier - 1) < 1e-4

# --- critical tilt of the field away from the easy axis
a_s, F_s, tilt_s, J_s, K_s = sp.symbols("a F tilt J K")
g_s = (-J_s - K_s * sp.sin(a_s)**2
       - F_s**2 * sp.cos(a_s - tilt_s)**2 / (2 * J_s - K_s * sp.cos(2 * a_s)))
slopes = sp.lambdify((a_s, F_s, tilt_s, J_s, K_s),
                     [sp.diff(g_s, a_s, k) for k in (1, 2, 3)], "math")


def critical_tilt(J, K):
    """Tilt at which two minima merge: three derivatives vanish."""
    F0, t0, q = flop_formula(J, K), K / (2 * J), K * K / J

    def equations(v):
        out = slopes(v[0], v[1] * F0, v[2] * t0, J, K)
        return [e / q for e in out]
    sol, _, flag, _ = fsolve(equations, [math.pi / 4, 1.0, 1.0],
                             full_output=True, xtol=1e-11)
    assert max(abs(e) for e in equations(sol)) < 1e-6
    return sol[2] * t0


def most_minima(tilt):
    a = np.linspace(0, math.pi, 2000, endpoint=False)[None, :]
    F = F_flop * np.linspace(0.95, 1.05, 501)[:, None]
    g = reduced_formula(a, J, K, F, tilt)
    is_min = (g < np.roll(g, 1, axis=1)) & (g <= np.roll(g, -1, axis=1))
    return is_min.sum(axis=1).max()


tilt_c = critical_tilt(J, K)
assert most_minima(0.8 * tilt_c) == 2 and most_minima(1.1 * tilt_c) == 1
assert abs(critical_tilt(1.0, 0.01) / 0.005 - 1) < 0.02
tilted = lowest_state(J, K, (F_flop * math.sin(0.1), 0, F_flop * math.cos(0.1)))
g_tilted = reduced_formula(np.linspace(0, math.pi, 20001), J, K, F_flop, 0.1).min()
assert abs(tilted[0] - g_tilted) < 1e-5        # planar states suffice

# --- neglected effect: dipole length s is soft (s = 1 at zero field)
chi_long = 50.0
A = (P_aligned * 1e-2 * p_SI / (const.epsilon_0 * chi_long) / const.e * 1e3
     - J + K)                                  # meV


def soft_energy(x1, z1, x2, z2, F):
    total = J * (x1 * x2 + z1 * z2) - 0.5 * K * (z1**2 + z2**2) - F * (z1 + z2)
    for s in (math.hypot(x1, z1), math.hypot(x2, z2)):
        total += (J + K) * (s - 1) + 0.5 * A * (s - 1)**2
    return total


def soft_ap(F):
    return minimize(lambda v: soft_energy(0, v[0], 0, v[1], F), [1, -1]).fun


def soft_cant(F):
    return minimize(lambda v: soft_energy(v[0], v[1], -v[0], v[1], F),
                    [.97, .22]).fun


F_soft_numeric = brentq(lambda F: soft_ap(F) - soft_cant(F), 8, 12, xtol=1e-8)
F_soft = math.sqrt((K - K * K / (A - J)) / (1 / (2 * J - K) - 1 / (A + J - K)))
assert abs(F_soft_numeric / F_soft - 1) < 1e-4
free_min = min(minimize(lambda v: soft_energy(*v, F_soft), s).fun for s in
               ([.3, 1, .2, -1], [.7, .8, -.6, -.6], [1, .5, -1, 0], [1, .2, -1, .3]))
assert free_min > soft_ap(F_soft) - 1e-5       # no third, lower state

# --- neglected effect: temperature, two-sublattice mean field
kB = const.k / const.e * 1e3                   # meV/K
T_order, T_use = 500.0, 300.0
J_same = 3 * kB * T_order - J                  # coupling inside a sublattice


def site(hx, hz, T, nodes):
    u, w = nodes
    b, s = 1 / (kB * T), np.sqrt(1 - u * u)
    ex = b * (hz * u + 0.5 * K * u * u + hx * s)
    peak = ex.max()
    wt = w * np.exp(ex - peak)
    i0, i1 = ive(0, b * hx * s), ive(1, b * hx * s)
    Z = np.sum(wt * i0)
    return np.sum(wt * i1 * s) / Z, np.sum(wt * i0 * u) / Z, peak + math.log(Z)


def free_ap(F, T, nodes):
    m1, m2 = 0.9, -0.9
    for _ in range(150):
        _, new1, l1 = site(0.0, F + J_same * m1 - J * m2, T, nodes)
        _, new2, l2 = site(0.0, F + J_same * m2 - J * m1, T, nodes)
        m1, m2 = new1, new2
    return (-kB * T * (l1 + l2) - J * m1 * m2
            + 0.5 * J_same * (m1**2 + m2**2)), m1


def free_cant(F, T, nodes):
    x, z = 0.9, 0.2
    for _ in range(150):
        x, z, lz = site((J_same + J) * x, F + (J_same - J) * z, T, nodes)
    return -2 * kB * T * lz - J * (z * z - x * x) + J_same * (x * x + z * z)


def thermal_flop(T, count):
    nodes = np.polynomial.legendre.leggauss(count)
    return brentq(lambda F: free_ap(F, T, nodes)[0] - free_cant(F, T, nodes),
                  1, 20, xtol=1e-9)


F_cold = 2 * thermal_flop(2.0, 200) - thermal_flop(4.0, 200)
assert abs(F_cold / F_flop - 1) < 2e-3         # zero-temperature limit
F_warm = thermal_flop(T_use, 60)
F_warm_fine = thermal_flop(T_use, 120)
assert abs(F_warm_fine - F_warm) < 1e-6
order_warm = free_ap(0.0, T_use, np.polynomial.legendre.leggauss(60))[1]

# --- neglected effects: clamping, breakdown, size of coherent region
modulus, strain, breakdown = 100e9, 0.005, 1.0
clamp = 0.5 * modulus * strain**2 * 2 * volume * 1e-27 / const.e * 1e3
F_clamp = math.sqrt((K + clamp) * (2 * J - K))
pairs_needed = 40 * kB * T_use / barrier
edge = (pairs_needed * 2 * volume)**(1 / 3)


def shift(F):
    return 100 * (F / F_flop - 1)


print("Unrestricted search, J = 1:")
for ratio, found, expected, mz in search_results:
    print(f" K/J={ratio:.1f}: jump at pE/J={found:.4f}, formula {expected:.4f},"
          f" n_z after {mz:.4f}")
print(f"Coupling J = {J:.1f} meV, anisotropy K = {K:.1f} meV")
print(f"Volume per dipole = {volume:.3f} nm^3")
print(f"Aligned polarization = {P_aligned:.1f} uC/cm^2")
print(f"Dipole p = {p_enm:.4f} e nm")
print(f"Flop field work pE = {F_flop:.4f} meV")
print(f"Flop field = {to_field(F_flop):.4f} MV/cm = {to_field(F_flop)/10:.5f} V/nm")
print(f"cos(theta) after flop = {cos_flop:.4f}")
print(f"Angle to field after flop = {math.degrees(math.acos(cos_flop)):.2f} deg")
print(f"Polarization jump = {P_aligned*cos_flop:.3f} uC/cm^2")
print(f"Antiparallel state fails at {F_up:.4f} meV = {to_field(F_up):.4f} MV/cm")
print(f"Canted state fails at {F_down:.4f} meV = {to_field(F_down):.4f} MV/cm")
print(f"Saturation at {F_sat:.2f} meV = {to_field(F_sat):.3f} MV/cm")
print(f"Barrier per pair: formula {barrier:.5f}, numeric {barrier_numeric:.5f} meV")
print(f"Estimate K^2/(4J) = {K*K/(4*J):.5f} meV")
print(f"Critical tilt = {math.degrees(tilt_c):.3f} deg")
print(f"Estimate K/(2J) = {math.degrees(K/(2*J)):.3f} deg")
print(f"Soft length: susceptibility {chi_long:.0f}, stiffness A = {A:.1f} meV")
print(f"Soft length: flop = {to_field(F_soft):.4f} MV/cm, shift {shift(F_soft):+.1f} %")
print(f"Soft length: direct minimisation = {to_field(F_soft_numeric):.4f} MV/cm")
print(f"kT at {T_use:.0f} K = {kB*T_use:.2f} meV")
print(f"Ordering temperature = {T_order:.0f} K, J' = {J_same:.1f} meV")
print(f"Sublattice order at {T_use:.0f} K = {order_warm:.3f}")
print(f"Flop at {T_use:.0f} K = {to_field(F_warm):.4f} MV/cm, shift {shift(F_warm):+.1f} %")
print(f"Change on doubling quadrature nodes = "
      f"{abs(to_field(F_warm_fine-F_warm)):.1e} MV/cm")
print(f"Mean-field flop extrapolated to 0 K = {to_field(F_cold):.4f} MV/cm")
print(f"Clamping: modulus {modulus/1e9:.0f} GPa, strain {100*strain:.1f} %")
print(f"Clamping cost per pair, one strain component = {clamp:.3f} meV")
print(f"Clamped flop = {to_field(F_clamp):.4f} MV/cm, shift {shift(F_clamp):+.1f} %")
print(f"Rough film breakdown field = {breakdown:.1f} MV/cm")
print(f"Flop / breakdown = {to_field(F_flop)/breakdown:.2f}")
print(f"Saturation / breakdown = {to_field(F_sat)/breakdown:.2f}")
print(f"Pairs for 40 kT, using the zero-temperature barrier = {pairs_needed:.0f}")
print(f"Edge of that cube = {edge:.1f} nm")
print("OK")
```

Running it gives:

```
Unrestricted search, J = 1:
 K/J=0.1: jump at pE/J=0.4359, formula 0.4359, n_z after 0.2295
 K/J=0.5: jump at pE/J=0.8660, formula 0.8660, n_z after 0.5774
 K/J=0.9: jump at pE/J=0.9950, formula 0.9950, n_z after 0.9046
 K/J=1.5: jump at pE/J=1.0000, formula 1.0000, n_z after 1.0000
Coupling J = 20.0 meV, anisotropy K = 2.0 meV
Volume per dipole = 0.070 nm^3
Aligned polarization = 40.0 uC/cm^2
Dipole p = 0.1748 e nm
Flop field work pE = 8.7178 meV
Flop field = 0.4988 MV/cm = 0.04988 V/nm
cos(theta) after flop = 0.2294
Angle to field after flop = 76.74 deg
Polarization jump = 9.177 uC/cm^2
Antiparallel state fails at 9.1652 meV = 0.5244 MV/cm
Canted state fails at 8.2923 meV = 0.4745 MV/cm
Saturation at 38.00 meV = 2.174 MV/cm
Barrier per pair: formula 0.05003, numeric 0.05003 meV
Estimate K^2/(4J) = 0.05000 meV
Critical tilt = 3.013 deg
Estimate K/(2J) = 2.865 deg
Soft length: susceptibility 50, stiffness A = 139.9 meV
Soft length: flop = 0.5677 MV/cm, shift +13.8 %
Soft length: direct minimisation = 0.5677 MV/cm
kT at 300 K = 25.85 meV
Ordering temperature = 500 K, J' = 109.3 meV
Sublattice order at 300 K = 0.730
Flop at 300 K = 0.3434 MV/cm, shift -31.2 %
Change on doubling quadrature nodes = 5.0e-14 MV/cm
Mean-field flop extrapolated to 0 K = 0.4988 MV/cm
Clamping: modulus 100 GPa, strain 0.5 %
Clamping cost per pair, one strain component = 1.092 meV
Clamped flop = 0.6203 MV/cm, shift +24.3 %
Rough film breakdown field = 1.0 MV/cm
Flop / breakdown = 0.50
Saturation / breakdown = 2.17
Pairs for 40 kT, using the zero-temperature barrier = 20669
Edge of that cube = 14.2 nm
OK
```
